**Numerical check of the free-energy term omitted when a reaction heat-capacity change is neglected**

For a constant heat-capacity change c, the straight line H₀ − TS₀ omits g = c[(T − T₀) − T ln(T/T₀)], where H₀ and S₀ are the reaction enthalpy and entropy at T₀ = 298.15 K. For c = 10 J/mol/K and T = 1500 K the output gives g = −12.216 kJ/mol, so the straight line lies too high. The program asserts that the free energy agrees with a numerical integration of the van 't Hoff equation, and that |g| stays between its two bounds at 30 temperatures from 320 to 2500 K. It compares the omitted term with free energies built from partition functions, using the weighted heat-capacity integral for quantum oscillators and the constant-c formula for nearly classical ones. It also asserts the coexistence-temperature formula against a root search, and the dissolved-oxygen term against a count of arrangements. In the example Hf + O₂ → HfO₂, with rough parameters, neglecting c multiplies the equilibrium oxygen pressure by 2.66 and lowers the predicted coexistence temperature by 15.8 K at fixed pressure. An oscillator model with three smaller corrections gives g of about −14 kJ/mol, which supports the size of the estimate but not a strictly constant c.

## Check in Python

```python
"""
Result under test: for a reaction with constant heat-capacity change c,
the straight line H0 - T*S0 omits g = c*((T-T0) - T*ln(T/T0)) from the
free energy. For c = 10 J/mol/K, T0 = 298.15 K, T = 1500 K, g is about
-12 kJ/mol, so the straight line lies too high.
H0, S0: reaction enthalpy and entropy at T0, per mole of O2.
Example: Hf + O2 -> HfO2 with rough round parameters.
p: equilibrium oxygen pressure relative to 1 bar, R*T*ln(p) = G.
Internal energies are in J/mol; printed energies are in kJ/mol.
"""
import numpy as np
from math import lgamma
from scipy.constants import R, N_A, e
from scipy.integrate import quad
from scipy.optimize import brentq

T0, T = 298.15, 1500.0
H0, S0, c = -1150e3, -190.0, 10.0


def omitted_term(temp, cp):
    return cp * ((temp - T0) - temp * np.log(temp / T0))


def kernel_term(cp_function, temp=T):
    """Free-energy term from a heat-capacity change that varies with t."""
    return -quad(lambda t: cp_function(t) * (temp / t - 1), T0, temp,
                 epsabs=1e-8, epsrel=1e-10)[0]


def einstein(x):
    return x**2 * np.exp(-x) / np.expm1(-x)**2


g = omitted_term(T, c)
G_line = H0 - T * S0
G_full = G_line + g
enthalpy_part = c * (T - T0)
entropy_part = -T * c * np.log(T / T0)

# Van 't Hoff integration uses the enthalpy only, never the entropy integral.
# O2 is consumed, so ln(p) = G/(R*T) and its slope is -H/(R*T**2).
ln_p_start = (H0 - T0 * S0) / (R * T0)


def ln_p_van_t_hoff(cp):
    slope = lambda t: -(H0 + cp * (t - T0)) / (R * t**2)
    return ln_p_start + quad(slope, T0, T, epsabs=1e-11, epsrel=1e-11)[0]


ln_p_full = ln_p_van_t_hoff(c)
ln_p_line = ln_p_van_t_hoff(0.0)
assert abs(R * T * ln_p_full - G_full) < 0.01
assert abs(R * T * ln_p_line - G_line) < 0.01
pressure_factor = np.exp(-g / (R * T))
assert abs(np.exp(ln_p_line - ln_p_full) / pressure_factor - 1) < 1e-6
assert 11.5e3 < G_line - G_full < 12.5e3

# Bounds on the size of the omitted term, tested over a range of T.
for temp in np.linspace(320, 2500, 30):
    size = -kernel_term(lambda t: c, temp)
    assert c * (temp - T0)**2 / (2 * temp) < size
    assert size < c * (temp - T0)**2 / (2 * T0)
lower_bound = c * (T - T0)**2 / (2 * T)
upper_bound = c * (T - T0)**2 / (2 * T0)

# Temperature at which the entropy part is exactly twice the enthalpy part.
T_double = brentq(lambda t: t * np.log(t / T0) - 2 * (t - T0), 1000, 2000)
# Temperature below which half of the omitted term arises.
partial = lambda t: c * (T * np.log(t / T0) - (t - T0))
T_half = brentq(lambda t: partial(t) + g / 2, T0, T)
half_by_quadrature = -quad(lambda t: c * (T / t - 1), T0, T_half)[0]
assert abs(half_by_quadrature / g - 0.5) < 1e-8

# Coexistence temperature at the fixed pressure that belongs to T.
T_line = brentq(lambda t: H0 - t * S0 - R * t * ln_p_full, 1000, 2000)
assert abs(T_line - T * H0 / (H0 + g)) < 1e-4

# Oscillator model: six lattice modes per O2; metal-atom modes cancel.
theta_oxide, theta_O2 = 600.0, 2300.0


def model_cp(t, th_ox=theta_oxide, th_gas=theta_O2):
    return R * (6 * einstein(th_ox / t) - 3.5 - einstein(th_gas / t))


def model_free_energy(t, th_ox, th_gas):
    """From partition functions; terms constant or linear in t are dropped.
    Translation, rotation and the standard pressure give t**3.5 for O2."""
    lattice = 6 * R * t * np.log(-np.expm1(-th_ox / t))
    gas = -3.5 * R * t * np.log(t) + R * t * np.log(-np.expm1(-th_gas / t))
    return lattice - gas


def remainder_above_tangent(th_ox, th_gas, step=0.1):
    f = lambda t: model_free_energy(t, th_ox, th_gas)
    slope = (f(T0 + step) - f(T0 - step)) / (2 * step)
    return f(T) - f(T0) - slope * (T - T0)


g_model = kernel_term(model_cp)
assert abs(remainder_above_tangent(theta_oxide, theta_O2) - g_model) < 0.1
# Very low frequencies make every mode classical: constant c = 3R/2.
g_classical = omitted_term(T, 1.5 * R)
assert abs(remainder_above_tangent(0.01, 0.01) - g_classical) < 0.1
g_soft = kernel_term(lambda t: model_cp(t, 500.0))
g_stiff = kernel_term(lambda t: model_cp(t, 700.0))

# Unequal metal-atom frequencies in the metal and in the oxide.
theta_metal, theta_metal_in_oxide = 200.0, 300.0
shift_modes = kernel_term(lambda t: 3 * R * (
    einstein(theta_metal_in_oxide / t) - einstein(theta_metal / t)))

# Heat capacities linear in t: conduction electrons and thermal expansion.
gamma = 2.5e-3                       # J/mol/K^2, rough, metal
expansion = 2e-5                     # 1/K, rough, by volume, both solids
bulk_oxide, bulk_metal = 200e9, 110e9        # Pa, rough
volume_oxide, volume_metal = 21e-6, 13e-6    # m^3/mol, rough
a_expansion = expansion**2 * (bulk_oxide * volume_oxide
                              - bulk_metal * volume_metal)
shift_electrons = gamma * (T - T0)**2 / 2
shift_expansion = -a_expansion * (T - T0)**2 / 2
assert abs(kernel_term(lambda t: -gamma * t) - shift_electrons) < 1e-3
assert abs(kernel_term(lambda t: a_expansion * t) - shift_expansion) < 1e-3
g_refined = g_model + shift_modes + shift_electrons + shift_expansion
assert abs(g_refined - g) < 0.35 * abs(g)

# Dissolved oxygen: one interstitial site per metal atom, no interaction.
filling = 0.25
shift_dissolved = -R * T * np.log(1 - filling)


def ln_arrangements(sites, atoms):
    return (lgamma(sites + 1) - lgamma(atoms + 1)
            - lgamma(sites - atoms + 1))


sites = 100000
atoms = int(filling * sites)
metal_potential = -R * T * (ln_arrangements(sites + 1, atoms)
                            - ln_arrangements(sites, atoms))
# The tolerance covers the finite number of sites.
assert abs(-metal_potential - shift_dissolved) < 0.5


def show(label, value, unit, digits=2):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("Reference temperature T0", T0, "K")
show("Target temperature T", T, "K", 0)
show("Heat-capacity change c", c, "J/mol/K", 1)
show("Reaction enthalpy H0 (rough)", H0 / 1e3, "kJ/mol", 0)
show("Reaction entropy S0 (rough)", S0, "J/mol/K", 0)
show("T - T0", T - T0, "K")
show("ln(T/T0)", np.log(T / T0), "(no unit)", 5)
show("Enthalpy part of g", enthalpy_part / 1e3, "kJ/mol", 3)
show("Entropy part of g", entropy_part / 1e3, "kJ/mol", 3)
show("Omitted term g", g / 1e3, "kJ/mol", 3)
show("Size of g per O2 molecule", -g / (N_A * e), "eV", 4)
for temp in (600.0, 1000.0):
    show(f"g at {temp:.0f} K", omitted_term(temp, c) / 1e3, "kJ/mol")
show("Lower bound on size of g", lower_bound / 1e3, "kJ/mol")
show("Upper bound on size of g", upper_bound / 1e3, "kJ/mol")
show("Entropy part twice enthalpy part at", T_double, "K", 0)
show("Half of g arises below", T_half, "K", 0)
show("Straight-line free energy", G_line / 1e3, "kJ/mol")
show("Free energy with constant c", G_full / 1e3, "kJ/mol")
show("Relative error of straight line", 100 * abs(g / G_full), "%")
show("RT at T", R * T / 1e3, "kJ/mol", 3)
show("log10(p/bar), constant c", ln_p_full / np.log(10), "(no unit)")
show("log10(p/bar), straight line", ln_p_line / np.log(10), "(no unit)")
show("Pressure factor from neglect", pressure_factor, "(no unit)", 3)
show("Straight-line coexistence temperature", T_line, "K", 1)
show("Coexistence temperature shift", T_line - T, "K", 1)
show("Entropy error of equal effect", -g / T, "J/mol/K")
show("Oxide oscillator temperature (rough)", theta_oxide, "K", 0)
show("O2 vibrational temperature (rough)", theta_O2, "K", 0)
for temp in (T0, 500.0, 1000.0, T):
    show(f"Model c at {temp:.2f} K", model_cp(temp), "J/mol/K")
show("Classical limit 3R/2", 1.5 * R, "J/mol/K")
show("g for constant c = 3R/2", g_classical / 1e3, "kJ/mol")
show("g from oscillator model", g_model / 1e3, "kJ/mol")
show("g, oxide oscillators at 500 K", g_soft / 1e3, "kJ/mol")
show("g, oxide oscillators at 700 K", g_stiff / 1e3, "kJ/mol")
show("Metal mode temperature in metal (rough)", theta_metal, "K", 0)
show("Metal mode temperature in oxide (rough)",
     theta_metal_in_oxide, "K", 0)
show("Shift from unequal metal modes", shift_modes / 1e3, "kJ/mol")
show("Electronic coefficient (rough)", gamma * 1e3, "mJ/mol/K^2", 1)
show("Shift from metal electrons", shift_electrons / 1e3, "kJ/mol")
show("Volume expansivity (rough)", expansion * 1e6, "1e-6/K", 0)
show("Bulk modulus, oxide (rough)", bulk_oxide / 1e9, "GPa", 0)
show("Bulk modulus, metal (rough)", bulk_metal / 1e9, "GPa", 0)
show("Molar volume, oxide (rough)", volume_oxide * 1e6, "cm^3/mol", 0)
show("Molar volume, metal (rough)", volume_metal * 1e6, "cm^3/mol", 0)
show("Expansion coefficient of c", a_expansion * 1e3, "mJ/mol/K^2")
show("Shift from thermal expansion", shift_expansion / 1e3, "kJ/mol")
show("g with these three shifts", g_refined / 1e3, "kJ/mol")
show("Dissolved O per Hf (rough)", filling, "(no unit)")
show("Coexistence shift, dissolved O", shift_dissolved / 1e3, "kJ/mol")
print("all good")
```

Printed output:

```
Reference temperature T0: 298.15 K
Target temperature T: 1500 K
Heat-capacity change c: 10.0 J/mol/K
Reaction enthalpy H0 (rough): -1150 kJ/mol
Reaction entropy S0 (rough): -190 J/mol/K
T - T0: 1201.85 K
ln(T/T0): 1.61562 (no unit)
Enthalpy part of g: 12.018 kJ/mol
Entropy part of g: -24.234 kJ/mol
Omitted term g: -12.216 kJ/mol
Size of g per O2 molecule: 0.1266 eV
g at 600 K: -1.18 kJ/mol
g at 1000 K: -5.08 kJ/mol
Lower bound on size of g: 4.81 kJ/mol
Upper bound on size of g: 24.22 kJ/mol
Entropy part twice enthalpy part at: 1467 K
Half of g arises below: 519 K
Straight-line free energy: -865.00 kJ/mol
Free energy with constant c: -877.22 kJ/mol
Relative error of straight line: 1.39 %
RT at T: 12.472 kJ/mol
log10(p/bar), constant c: -30.55 (no unit)
log10(p/bar), straight line: -30.12 (no unit)
Pressure factor from neglect: 2.663 (no unit)
Straight-line coexistence temperature: 1484.2 K
Coexistence temperature shift: -15.8 K
Entropy error of equal effect: 8.14 J/mol/K
Oxide oscillator temperature (rough): 600 K
O2 vibrational temperature (rough): 2300 K
Model c at 298.15 K: 6.66 J/mol/K
Model c at 500.00 K: 13.40 J/mol/K
Model c at 1000.00 K: 13.87 J/mol/K
Model c at 1500.00 K: 13.27 J/mol/K
Classical limit 3R/2: 12.47 J/mol/K
g for constant c = 3R/2: -15.24 kJ/mol
g from oscillator model: -15.14 kJ/mol
g, oxide oscillators at 500 K: -17.19 kJ/mol
g, oxide oscillators at 700 K: -12.88 kJ/mol
Metal mode temperature in metal (rough): 200 K
Metal mode temperature in oxide (rough): 300 K
Shift from unequal metal modes: 0.54 kJ/mol
Electronic coefficient (rough): 2.5 mJ/mol/K^2
Shift from metal electrons: 1.81 kJ/mol
Volume expansivity (rough): 20 1e-6/K
Bulk modulus, oxide (rough): 200 GPa
Bulk modulus, metal (rough): 110 GPa
Molar volume, oxide (rough): 21 cm^3/mol
Molar volume, metal (rough): 13 cm^3/mol
Expansion coefficient of c: 1.11 mJ/mol/K^2
Shift from thermal expansion: -0.80 kJ/mol
g with these three shifts: -13.59 kJ/mol
Dissolved O per Hf (rough): 0.25 (no unit)
Coexistence shift, dissolved O: 3.59 kJ/mol
all good
```
